1. On the choice of the model space

Let H = H₀ + V act on a space of finite dimension, with H₀ and V Hermitian. Let H₀|i⟩ = E_i|i⟩ with orthonormal |i⟩, and write V_ij = ⟨i|V|j⟩ and [A, B] = AB − BA. Any d of these basis vectors may be chosen to span the model space. They carry the labels a, b, and the remaining ones the labels q, r. The projectors P = Σ_a |a⟩⟨a| and Q = 1 − P are built from eigenvectors of H₀, so

[P, H₀] = 0,  PH₀Q = 0.  (1)

The model energies E_a need not be equal.

2. On why a wave operator exists

Choose d orthonormal eigenvectors of H, with HΨ_μ = ε_μΨ_μ, and let Φ_μ = PΨ_μ. Take as a premise that the d projections Φ_μ are linearly independent. They then form a basis of the model space, and one linear operator Ω, the wave operator, is fixed by

ΩΦ_μ = Ψ_μ,  ΩQ = 0.

Applying P gives PΩΦ_μ = Φ_μ for every vector of this basis. Hence

PΩ = P,  ΩP = Ω,  Ω = P + χ with χ = QχP.  (2)

The first relation is intermediate normalisation: Ω adds components outside the model space and leaves those inside unchanged.

3. On where the effective Hamiltonian comes from

Write the Schrödinger equation as HΩΦ_μ = ε_μΩΦ_μ and apply P. By (2),

H_eff Φ_μ = ε_μΦ_μ,  H_eff = PHΩ.  (3)

By (1), PH₀χ = 0, so

H_eff = PH₀P + PVΩP.  (4)

This d × d matrix has the d chosen eigenvalues of H as its own.

4. On how the unknown energies drop out

Applying Ω to (3) gives ΩH_eff Φ_μ = ε_μΨ_μ = HΩΦ_μ. The operators ΩH_eff and HΩ thus agree on a basis of the model space, and both annihilate its orthogonal complement. Therefore

HΩ = ΩH_eff.  (5)

The left side is (H₀Ω + VΩ)P. By (1), (2) and (4), the right side is (ΩH₀ + ΩPVΩ)P. Collecting the terms with H₀ gives the generalised Bloch equation, in Lindgren's form:

[Ω, H₀]P = (VΩ − ΩPVΩ)P.  (6)

Multiplied from the left by P, each side vanishes because PΩ = P. The content of (6) therefore lies in its Q part. With Ω = P + χ this reads

[χ, H₀] = QVP + QVχ − χPVP − χPVχ,  (7)

a quadratic equation for χ in which no ε_μ appears.

5. On whether the argument can be reversed

Let χ = QχP be any solution of (7), put Ω = P + χ, and define H_eff by (4). Then (6) holds, and with it (5), so H maps the range of Ω into itself. This range has dimension d because PΩ = P. Being Hermitian, H has d orthonormal eigenvectors in it. Each is the image under Ω of its own projection, so these projections are independent and Ω is their wave operator.

The solutions of (7) thus correspond one to one to the d-dimensional invariant subspaces of H that project onto the whole model space. A further condition is needed to select one of them.

6. On the premise that the expansion adds

Between ⟨q| and |a⟩ the commutator is a multiplication:

⟨q|[χ, H₀]|a⟩ = (E_a − E_q)χ_qa.

It can be inverted if and only if

E_a ≠ E_q for all a and q.  (8)

Assume (8), which was not needed for (6), and replace V by λV. Equation (7) is then polynomial in λ and in the elements of χ. At λ = 0 it is solved by χ = 0, and its derivative with respect to χ there is the invertible map above. By the analytic implicit function theorem, there is a unique solution near χ = 0 for small λ, and it has a convergent power series:

Ω = Σ_(n≥0) λⁿΩ⁽ⁿ⁾,  Ω⁽⁰⁾ = P,  Ω⁽ⁿ⁾ = QΩ⁽ⁿ⁾P for n ≥ 1.  (9)

This selects the invariant subspace that tends to the model space as λ → 0. By comment 5, its eigenvectors satisfy the independence premise.

7. On the limits of the sum in the recursion

The Q part of (6) is [χ, H₀] = λ(QVΩ − χPVΩ). Insert (9) and compare the coefficients of λⁿ. In the last term V supplies one power of λ, χ supplies m ≥ 1 powers, and Ω supplies the remaining n − 1 − m ≥ 0. Thus, for n ≥ 1,

[Ω⁽ⁿ⁾, H₀]P = QVΩ⁽ⁿ⁻¹⁾ − Σ_(m=1…n−1) Ω⁽ᵐ⁾PVΩ⁽ⁿ⁻¹⁻ᵐ⁾,  (10)

where the sum is empty for n = 1. All factors on the right are of order below n, so division of the (q, a) element by E_a − E_q determines Ω⁽ⁿ⁾. The explicit V in (4) raises the order by one:

H_eff⁽⁰⁾ = PH₀P,  H_eff⁽ⁿ⁺¹⁾ = PVΩ⁽ⁿ⁾P.  (11)

8. On which energy stands in which denominator

For n = 1 the right side of (10) is QVP, so

Ω⁽¹⁾_qa = V_qa/(E_a − E_q).  (12)

For n = 2 it is QVΩ⁽¹⁾ − Ω⁽¹⁾PVP, with elements Σ_r V_qr Ω⁽¹⁾_ra − Σ_b Ω⁽¹⁾_qb V_ba. Inserting (12) gives

Ω⁽²⁾_qa = [Σ_r V_qr V_ra/(E_a − E_r) − Σ_b V_qb V_ba/(E_b − E_q)]/(E_a − E_q).  (13)

The sums include r = q and b = a. The second contains E_b because Ω⁽¹⁾ acts there on |b⟩, the model state to which V has taken |a⟩. From (11),

H_eff⁽¹⁾_ba = V_ba,
H_eff⁽²⁾_ba = Σ_q V_bq V_qa/(E_a − E_q),
H_eff⁽³⁾_ba = Σ_q V_bq Ω⁽²⁾_qa.  (14)

By induction on (10), every denominator is the difference between a model energy and an outside energy. The coefficients therefore stay finite when model energies coincide.

9. On why H_eff need not be Hermitian

From (14), with * for complex conjugation,

H_eff⁽²⁾_ba − (H_eff⁽²⁾_ab)* = (E_b − E_a) Σ_q V_bq V_qa/[(E_a − E_q)(E_b − E_q)],

which need not vanish. To see why the full H_eff still has real eigenvalues, define S = Ω†Ω = P + χ†χ, which is positive definite on the model space. Multiplying (5) by Ω† gives SH_eff = Ω†HΩ, a Hermitian operator. Hence H_eff is similar to the Hermitian matrix

S^(1/2) H_eff S^(−1/2) = S^(−1/2) Ω†HΩ S^(−1/2).

10. On when λ may be set to 1

Use the norm ‖A‖ = (Σ_ij |A_ij|²)^(1/2), for which ‖AB‖ ≤ ‖A‖‖B‖, and define

g = min |E_a − E_q|,  v = ‖QVP‖,  w = ‖PVP‖ + ‖QVQ‖.

If v = 0, then (10) gives χ = 0. Otherwise it gives g‖Ω⁽¹⁾‖ ≤ v and, for n ≥ 2,

g‖Ω⁽ⁿ⁾‖ ≤ w‖Ω⁽ⁿ⁻¹⁾‖ + v Σ_(m=1…n−2) ‖Ω⁽ᵐ⁾‖‖Ω⁽ⁿ⁻¹⁻ᵐ⁾‖.

Let the numbers t_n obey these relations with equality. By induction ‖Ω⁽ⁿ⁾‖ ≤ t_n. Their series t = Σ_(n≥1) t_n λⁿ solves gt = λ(v + wt + vt²), so

t = [g − λw − ((g − λw)² − 4λ²v²)^(1/2)]/(2λv).

The radicand factorises as [g − λ(w + 2v)][g − λ(w − 2v)], so t is analytic for |λ| < g/(w + 2v). A sufficient condition for (9) to converge at λ = 1 is therefore

w + 2v < g.  (15)

11. On a model of boron-like ions

Take five nonrelativistic electrons and a fixed point nucleus of charge Z, with hydrogenic orbitals of that charge. Use atomic units, so that energies are in hartree. The model is defined by an assumed truncation to four ²P° states, each with a closed 1s² shell:

|1⟩ = 2s²2p,  |2⟩ = 2p³,  |3⟩ = 2s²3p,  |4⟩ = 2s²4p.

All numbers below belong to this model. In each determinant the doubly occupied orbitals come first, as up-down pairs, followed by a p_z electron with spin up. State |2⟩ is (2p_x²2p_z + 2p_y²2p_z)/√2: a rotationally invariant singlet pair is added to 2p_z, and the Pauli principle removes its p_z² term.

Scaling lengths by 1/Z gives H = Z²D + ZW. The one-electron part D is diagonal, with D_j = −5/4 − 1/(2ν²) and ν = 2, 2, 3, 4 for the four states. W is the matrix of the electron repulsion at Z = 1.

Let u_i be the normalised reduced radial functions of hydrogen, positive near the origin, and let ρ_< and ρ_> be the smaller and larger of ρ and ρ′. Define

R_k(i, j | i′, j′) = ∫∫ u_i(ρ)u_j(ρ) [ρ_<^k/ρ_>^(k+1)] u_i′(ρ′)u_j′(ρ′) dρ dρ′,

with F_k(i, j) = R_k(i, i | j, j) and G_k(i, j) = R_k(i, j | i, j). By the Slater–Condon rules, the repulsion within 1s²2s² and the interaction of a p electron with a closed shell s = 1s or 2s are

C = F₀(1s, 1s) + F₀(2s, 2s) + 4F₀(1s, 2s) − 2G₀(1s, 2s),
U_s(ν, ν′) = 2R₀(s, s | νp, ν′p) − R₁(s, νp | s, ν′p)/3.

The element of W between 2s²νp and 2s²ν′p is Cδ_νν′ + U_1s(ν, ν′) + U_2s(ν, ν′).

Within 2p³, the direct integrals add to (F₀ + 4F₂/25) + 2(F₀ − 2F₂/25) = 3F₀. The exchange term in each determinant cancels the coupling between the two determinants. Each determinant couples to |1⟩ by G₁(2s, 2p)/3. Hence

W₂₂ = F₀(1s, 1s) + 3U_1s(2, 2) + 3F₀(2p, 2p),
W₁₂ = √2 G₁(2s, 2p)/3.

The elements W₂₃ and W₂₄ vanish because these states differ in three spin orbitals. The integrals give the rest of the real symmetric matrix:

W₁₁ = 2.33445,  W₂₂ = 2.57550,  W₃₃ = 1.96131,  W₄₄ = 1.79920,
W₁₂ = 0.04143,  W₁₃ = 0.14819,  W₁₄ = 0.07946,  W₃₄ = 0.10151.

12. On the recursion at work as Z varies

Let |1⟩ and |2⟩ span the model space. Take H₀ as the diagonal part of H, so that E_j = Z²D_j + ZW_jj, and V as the off-diagonal part. The model energies differ by E₂ − E₁ = 0.241 Z.

With Z treated as continuous, E₂ = E₃ at Z = 8.84, where (8) fails. Above this value E₁ < E₂ < E₃ < E₄, so g = E₃ − E₂. Since w + 2v = 0.538 Z, condition (15) holds for Z > 16.6.

In that range, for 0 ≤ λ ≤ 1, the min–max theorem puts the second eigenvalue of H₀ + λV at or below E₂ + ‖PVP‖ and the third at or above E₃ − ‖QVQ‖. As w < g, they do not meet, and the series describes the two lowest levels.

At Z = 20, equations (12) and (13) give

Ω⁽¹⁾₃₁ = V₃₁/(E₁ − E₃) = −0.146,  Ω⁽¹⁾₃₂ = 0,
Ω⁽²⁾₃₁ = V₃₄V₄₁/[(E₁ − E₄)(E₁ − E₃)] = 0.00593,
Ω⁽²⁾₃₂ = −V₃₁V₁₂/[(E₁ − E₃)(E₂ − E₃)] = −0.00780.

The last element comes from the second sum in (13): it links 2p³ to 2s²3p although V₃₂ = 0. The eigenvectors of the 4 × 4 matrix give χ₃₁ = −0.138 and χ₃₂ = −0.00704 for the sums of all orders. Hermiticity is lost in third order, where H_eff⁽³⁾₁₂ = −0.0267 hartree and H_eff⁽³⁾₂₁ = 0.

Let h be the sum of (11) through order N. Its two eigenvalues are separated by

Δ_N = [(h₂₂ − h₁₁)² + 4h₁₂h₂₁]^(1/2).

The table compares this with the separation Δ of the two lowest eigenvalues of the 4 × 4 matrix, in hartree. Order N = 4 uses Ω⁽³⁾ from (10).

Z | Δ | Δ₁ − Δ | Δ₂ − Δ | Δ₃ − Δ | Δ₄ − Δ
20 | 5.5526 | −0.455 | 0.046 | 0.0045 | −0.0021
30 | 8.0682 | −0.421 | 0.023 | 0.0017 | −4.0 × 10⁻⁴
40 | 10.6014 | −0.406 | 0.015 | 9.0 × 10⁻⁴ | −1.3 × 10⁻⁴
50 | 13.1413 | −0.396 | 0.011 | 5.5 × 10⁻⁴ | −6.1 × 10⁻⁵

In every row the deviation falls in magnitude with each added order. For large Z each step of (10) brings a factor V, proportional to Z, and a denominator that grows as Z². Hence Ω⁽ⁿ⁾ = O(Z⁻ⁿ) and H_eff⁽ⁿ⁾ = O(Z²⁻ⁿ). The ratio V₁₂/(E₂ − E₁) = 0.172 is independent of Z. The mixing of 2s²2p with 2p³ therefore persists as Z grows, and it is carried by the diagonalisation of h.